The two-photon unitarity bound on neutral pion decay to electrons

**Q:** A neutral pion has no direct coupling to electrons in QED. It reaches e⁺e⁻ through two virtual photons, and the pion form factor in that loop is hadronic physics. How can anything be said about the rate without a model?

A: Part of the amplitude needs no model. The two photons can also be real, because the pion does decay to γγ. Unitarity fixes the absorptive part of π⁰ → e⁺e⁻ from π⁰ → γγ followed by γγ → e⁺e⁻. The unknown dispersive part is added in quadrature, so it cannot reduce the rate below the absorptive contribution.

I work at leading order in α, with CP conserved, in natural units with e² = 4πα. The metric is (+,−,−,−), ε^{0123} = +1 and γ₅ = iγ⁰γ¹γ²γ³. M is the pion mass, m the electron mass, p and p′ the electron and positron momenta, and q = p + p′. The amplitudes are

M(π→γγ) = e²F ε^{μναβ} ε₁*_μ ε₂*_ν k₁α k₂β
M(π→e⁺e⁻) = P ū(p) iγ₅ v(p′).

F is a constant of dimension 1/mass and P is the number we want. CP and zero total spin allow only the pseudoscalar structure.

**Q:** Fix the widths first, so that no factor of two can hide later.

A: For photons, contracting two ε tensors over two indices gives

Σ|M|² = e⁴F² · 2[(k₁·k₂)² − k₁²k₂²] = e⁴F²M⁴/2,

since k₁² = k₂² = 0 and k₁·k₂ = M²/2. Two-body phase space is 1/(8π) for massless particles, and identical photons need a factor ½:

Γγγ = ½ · (1/2M) · (1/8π) · e⁴F²M⁴/2 = πα²F²M³/4.

For electrons, moving one γ₅ through the trace gives

Σ|M|² = |P|² · 4(p·p′ + m²) = 2M²|P|²,

because p·p′ = M²/2 − m². With β = √(1 − 4m²/M²), phase space is β/(8π), so

Γee = (1/2M) · (β/8π) · 2M²|P|² = βM|P|²/(8π).

**Q:** Now the unitarity relation. Why does it give Im P, and not some other combination of phases?

A: Write S = 1 + iT. Then S†S = 1 gives −i(T − T†) = T†T. Between pion and e⁺e⁻ the left side contains M(π→ee) − M(ee→π)*. Time-reversal invariance, which follows from CP conservation and CPT, gives the reverse process the same P, so this difference is (P − P*)ūiγ₅v = 2i Im P ūiγ₅v. On the right, the tree amplitude satisfies M(ee→γγ)* = M(γγ→ee). Therefore

2 Im P ūiγ₅v = ½ Σ_pol ∫dΦ₂ M(π→γγ) M(γγ→e⁺e⁻).

The ½ again counts identical photons. F can be taken real because rescattering of the photons is of higher order in α.

**Q:** Why are two photons the whole sum?

A: An intermediate state must have total energy M. A pair of pions is too heavy. The states e⁺e⁻ and e⁺e⁻γ are open, but their contributions carry more powers of α. Weak exchange at its leading order is a short-distance, real term in P. A new light particle with suitable couplings could open another cut, and the result would then have to be revised.

**Q:** Show the electron side, including its sign.

A: Two vertices give (−ie)² and the propagator gives i. Its denominator is (p−k₁)² − m² = −2p·k₁, so

M(γγ→ee) = e² ū [ε̸₁(p̸ − k̸₁ + m)ε̸₂/(2p·k₁) + (1↔2)] v.

Since ε̸₁p̸ = 2p·ε₁ − p̸ε̸₁ and ūp̸ = mū, we have ūε̸₁(p̸ + m) = 2p·ε₁ ū. The first numerator becomes 2p·ε₁ε̸₂ − ε̸₁k̸₁ε̸₂.

**Q:** You will want to replace each polarization sum by −g. Is that allowed for one diagram at a time?

A: Here it is. In the pion rest frame the photons are back to back, and the physical sum for either photon is

Σ ε*_μ ε_ν = −g_μν + (k₁μk₂ν + k₂μk₁ν)/(k₁·k₂).

The extra terms put k₁ or k₂ into the pion tensor, which already contains both antisymmetrically, so they vanish. The two signs from −g multiply to +1. The first diagram gives

e⁴F ε_{μναβ}k₁^αk₂^β ū(2p^μγ^ν − γ^μk̸₁γ^ν)v/(2p·k₁).

For the second term, use

γ^μγ^λγ^ν = g^{μλ}γ^ν + g^{λν}γ^μ − g^{μν}γ^λ − iε^{σμλν}γ_σγ₅.

The metric terms are symmetric in μν and drop out. Next, ε^{σμλν} = −ε^{μνσλ}, and

ε_{μναβ}ε^{μνσλ} = −2(δ^σ_αδ^λ_β − δ^σ_βδ^λ_α).

Hence

−ε_{μναβ}k₁^αk₂^β γ^μk̸₁γ^ν = 2i[(k₁·k₂)k̸₁ − k₁²k̸₂]γ₅ = iM²k̸₁γ₅.

**Q:** The term with 2p^μ is still there.

A: The angular average removes it. By covariance,

⟨k₁^μ/(2p·k₁)⟩ = a p^μ + b q^μ.

In that term k₂ = q − k₁ may be replaced by q, leaving ε contracted with p, k₁ and q. After averaging, k₁ is a combination of p and q, so antisymmetry gives zero.

In the other term, ūp̸ = mū. Also p̸′v = −mv, so p̸′γ₅v = −γ₅p̸′v = mγ₅v. Thus p̸ becomes m and q̸ becomes 2m:

⟨ūk̸₁γ₅v/(2p·k₁)⟩ = m(a + 2b) ūγ₅v.

Contract the definition of a and b with q. Since k₁·q = p·q = M²/2 and q² = M²,

(M²/2)⟨1/(2p·k₁)⟩ = aM²/2 + bM², so a + 2b = ⟨1/(2p·k₁)⟩.

With c the cosine of the angle between photon and electron, 2p·k₁ = (M²/2)(1 − βc). Hence

⟨1/(2p·k₁)⟩ = ½∫₋₁¹ dc · 2/[M²(1 − βc)] = L/(βM²),
L = ln[(1+β)/(1−β)].

The exchanged diagram contributes the same after relabelling the photons, which cancels the identical-photon ½. Therefore

2 Im P · iγ₅ = (1/8π) · e⁴F · iM² · mL/(βM²) γ₅,
Im P = e⁴FmL/(16πβ) = πα²FmL/β.

An explicit sum over spinors and physical polarizations was tested against this result at m/M = 0.3, 0.1 and the physical ratio, including the sign.

**Q:** Why is the amplitude proportional to m? The photons certainly have enough energy.

A: The obstacle is angular momentum. A spinless pion at rest must produce an electron and positron of equal helicity. For massless electrons, photon vertices create pairs of opposite helicity. One mass insertion is needed, which costs m in the amplitude and m² in the rate. The logarithm comes from the factor 1/(1 − βc), which is large when photon and electron are nearly parallel.

**Q:** So what is the bound?

A: Use |P|² = (Re P)² + (Im P)² ≥ (Im P)². Then

Γee ≥ (βM/8π)(πα²FmL/β)² = πα⁴F²Mm²L²/(8β).

Dividing by Γγγ = πα²F²M³/4 removes F:

Γee/Γγγ ≥ α²m²L²/(2M²β).

It is convenient to define A by P = 2α²mFA. Then

Γee/Γγγ = 2β(αm/πM)²|A|², Im A = πL/(2β).

Equality requires Re A = 0, which unitarity alone does not imply.

**Q:** Does the formula behave sensibly at the two ends of the mass range?

A: For m ≪ M, 1 − β ≈ 2m²/M², so L ≈ 2 ln(M/m) and the bound tends to

2α²(m/M)² ln²(M/m).

It vanishes with m, because the logarithm grows too slowly to compensate m². At the other end, m → M/2 and β → 0. There L ≈ 2β, Im A → π, and the bound becomes 2α²m²β/M² → α²β/2. The single power of β is the phase space of a pair without orbital angular momentum. This second limit is taken at fixed order in α.

**Q:** I am not yet satisfied about the loop. It is ultraviolet divergent for constant F, and its photons are off shell. Why should it know about your cut?

A: Compute it. Let the photon momenta be k and k₂ = q − k. Combining the factors, iF e² from the pion, (−i)² from the photons, (−ie)² from the vertices and i from the electron, gives −e⁴F. The two diagrams cancel the symmetry factor ½. The Dirac numerator is

O = ε_{μναβ}k^αk₂^β γ^μ(p̸ − k̸ + m)γ^ν.

Set a = p − k. The a̸ term is reduced with the three-gamma identity and the ε contraction used above. The mass term needs one more identity, ε_{μναβ}γ^μγ^ν = −i[γ_α,γ_β]γ₅: for α, β = 2, 3 both sides equal −2γ⁰γ¹, and the other components follow by covariance. With [k̸,k̸₂] = [k̸,q̸], O becomes

−2i[k̸(k₂·a) − k̸₂(k·a)]γ₅ − im[k̸,q̸]γ₅.

Projection on the pseudoscalar structure by the spin trace replaces k̸γ₅ by (2m k·q/M²)γ₅, and ½[k̸,q̸]γ₅ by k·(p−p′)γ₅. The first part then gives

−(4im/M²)[N − (M²/2)k·(p−p′)]γ₅, N = M²k² − (q·k)²,

and the second gives −2im k·(p−p′)γ₅, which cancels the extra piece. What remains is −(4mN/M²) iγ₅, a result also tested at random off-shell momenta. Define

T = (1/iπ²)∫d⁴k N/{k²(q−k)²[(p−k)²−m²]}.

Then iP = −e⁴F · (−4m/M²) · iπ²T/(2π)⁴, or P = 4α²mFT/M².

**Q:** And its imaginary part?

A: Assign Feynman parameters x and y to the photons and z to the electron, with x + y + z = 1. Shifting k = l + yq + zp makes the combined denominator (l² − Δ)³, where

Δ = z²m² − xyM².

Write the shift as (y + z/2)q + z(p−p′)/2. Since q·(p−p′) = 0 and (p−p′)² = −β²M², the numerator becomes ¾M²l² − β²M⁴z²/4, up to odd terms and real constants from regularization. The l² integral gives a real divergent constant minus ln(Δ − i0); the other gives −1/[2(Δ − i0)]. Including the Feynman factor 2,

Im T = π∫dx dy dz δ(1−x−y−z) [(3M²/2)θ(−Δ) + (β²M⁴/4)z²δ(Δ)].

The divergence is real and has disappeared. Our cut result requires Im T = πM²L/(4β). Numerical integration was tested against that value at m/M = 0.4, 0.1 and the physical ratio, and it agrees.

**Q:** That was a constant F. Real form factors depend on the photon virtualities.

A: On the cut both virtualities are zero, so the same F(0,0) enters as in Γγγ. A monopole factor shows how this works inside the loop:

(1/k²) · Λ²/(Λ² − k²) = 1/k² − 1/(k² − Λ²).

The first term is the old loop. The second has a massive propagator, which adds xΛ² to Δ:

Δ = z²m² + x(Λ² − yM²).

If Λ > M this is never negative, since y ≤ 1, and no new absorptive part appears. A monopole for the other photon adds yΛ² and only raises Δ. On a grid of Feynman parameters, the fraction with Δ < 0 is zero for Λ = 1.2M, with one or both propagators massive. For one propagator with Λ = 0.8M it is 0.129: a photon plus the massive state can then be produced on shell. Model independence thus rests on hadronic thresholds lying above M.

**Q:** Put in the numbers.

A: I take M = 135.0 MeV as a chosen round input for the example, not as a quoted measurement, with m = 0.510999 MeV and α = 0.00729735 from the program's constants library. Then m/M = 3.7852×10⁻³ and L = 11.1533, while 1 − β = 2.87×10⁻⁵ can be neglected in the arithmetic:

Γee/Γγγ ≥ ½(0.00729735 × 3.7852×10⁻³ × 11.1533)² = 4.75×10⁻⁸.

The small-mass form agrees to about 2 parts in 10⁵. To convert to a branching ratio, multiply by the fraction of pions decaying to two photons, roughly 0.99:

B(π⁰→e⁺e⁻) ≥ 0.99 × 4.75×10⁻⁸ ≈ 4.7×10⁻⁸, or 4.7×10⁻⁶ percent.

**Q:** How much of that depends on your rounded mass?

A: Very little. Differentiating the small-mass form gives

d ln(bound)/d ln M = −2 + 2/ln(M/m) ≈ −1.64,

using ln(M/m) ≈ L/2. Raising M by 0.1 MeV lowers the bound by 0.12 percent. The rough two-photon fraction and the omitted higher orders in α are the better reasons to stop at two digits.

**Q:** Should I then expect a measurement to give 4.7×10⁻⁸?

A: No, that is a floor. The absorptive part is Im A = 17.52. If, purely for illustration, Re A = 10, the rate rises by the factor

1 + (10/17.52)² = 1.33,

and Γee/Γγγ becomes 6.3×10⁻⁸. Predicting Re A requires the form factor away from zero virtuality and any short-distance terms.

A comparison with data also needs a definition of the final state, because electrons radiate. Events with an extra photon must be treated consistently, and radiative corrections applied, before the leading-order floor is used. A rate clearly below it after that treatment would mean that an assumption had failed, for example that another light intermediate state contributes to Im A with the opposite sign.

The numerical output below lists the inputs and the independent evaluations of the bound.

Table of computed values

```
Pion mass M, rounded input: 135.0 MeV
Electron mass m: 0.510999 MeV
Fine-structure constant alpha: 0.007297353 (dimensionless)
Two-photon fraction, rough input: 0.99 (dimensionless)
Mass ratio m/M: 3.785177e-03 (dimensionless)
Helicity factor (m/M)^2: 1.4328e-05 (dimensionless)
1 - beta: 2.8656e-05 (dimensionless)
Logarithm L: 11.15330 (dimensionless)
Im A from formula: 17.52006 (dimensionless)
Im A from Feynman parameters: 17.52006 (dimensionless)
Bound on ee/gamma-gamma, formula: 4.74561e-08 (dimensionless)
Same bound, explicit photon cut: 4.74561e-08 (dimensionless)
Same bound, Feynman parameters: 4.74561e-08 (dimensionless)
Same bound, small-mass form: 4.74550e-08 (dimensionless)
Bound on branching ratio: 4.698e-08 (dimensionless)
Bound on branching ratio: 4.698e-06 percent
Relative change of bound for M + 0.1 MeV: -0.121 percent
Illustrative Re A: 10.0 (dimensionless)
ee/gamma-gamma ratio with that Re A: 6.2917e-08 (dimensionless)
That ratio divided by the bound: 1.3258 (dimensionless)
Delta<0 fraction, photons massless: 0.9999 (dimensionless)
Delta<0 fraction, one mass 1.2 M: 0.0000 (dimensionless)
Delta<0 fraction, both masses 1.2 M: 0.0000 (dimensionless)
Delta<0 fraction, one mass 0.8 M: 0.1290 (dimensionless)
```
